# Gap Bowing in a Two-Level Virtual Crystal Without Disorder

**Q.** When an alloy's gap falls below the straight line between its two endpoints, I take that as a sign of disorder. A virtual crystal has none: every site carries the averaged atom. If the Hamiltonian is averaged linearly, surely the gap is averaged linearly too?

**A.** The matrix elements are averaged linearly, but the gap is a difference of eigenvalues, and eigenvalues are not linear functions of a matrix. Let us test your claim on the smallest case, two levels:

$$H(x)=(1-x)H_A+xH_B,\qquad 0\le x\le1 .$$

$H_A$ and $H_B$ are $2\times2$ Hermitian matrices for the pure materials. Both are written in the same orthonormal basis, with the same phase convention, and both refer to one fixed wavevector or to one bond. Nothing in $H(x)$ is random.

**Q.** Then show me the gap, with all factors of two.

**A.** Write a general Hermitian matrix as

$$H=\begin{pmatrix}a&c\\c^*&d\end{pmatrix},\qquad a,d\ \text{real}.$$

Its eigenvalues satisfy $(a-E)(d-E)-|c|^2=0$, so

$$E_\pm=\frac{a+d}{2}\pm\sqrt{\left(\frac{a-d}{2}\right)^2+|c|^2}.$$

Define $h_0=(a+d)/2$ and the real vector

$$\mathbf g=(2\,\mathrm{Re}\,c,\,-2\,\mathrm{Im}\,c,\,a-d).$$

Since $|\mathbf g|^2=4|c|^2+(a-d)^2$, the square root is $|\mathbf g|/2$. The gap is therefore

$$G=E_+-E_-=|\mathbf g| .$$

In terms of the Pauli matrices, $H=h_0+\tfrac12\mathbf g\cdot\boldsymbol\sigma$. The mean energy $h_0$ moves both levels together and drops out of the gap.

Each component of $\mathbf g$ is linear in the matrix elements, with real coefficients acting on their real and imaginary parts. Hence

$$\mathbf g(x)=(1-x)\mathbf g_A+x\mathbf g_B .$$

As the composition changes, the tip of $\mathbf g$ moves along a straight segment. The gap is its distance from the origin.

**Q.** A distance along a segment could go up or down. What stops it from exceeding the interpolated value?

**A.** Compare the squares. Let $G_A=|\mathbf g_A|$, $G_B=|\mathbf g_B|$, and call the interpolated gap $L(x)=(1-x)G_A+xG_B$. Then

$$L^2=(1-x)^2G_A^2+x^2G_B^2+2x(1-x)G_AG_B,$$

$$G^2=(1-x)^2G_A^2+x^2G_B^2+2x(1-x)\,\mathbf g_A\cdot\mathbf g_B .$$

The first two terms cancel on subtraction:

$$L^2-G^2=2x(1-x)\left(G_AG_B-\mathbf g_A\cdot\mathbf g_B\right).$$

For two nonzero vectors at an angle $\theta$, $\mathbf g_A\cdot\mathbf g_B=G_AG_B\cos\theta$, which cannot exceed $G_AG_B$. If either vector vanishes, the bracket is zero. The right-hand side is thus never negative, and because $L$ and $G$ are themselves non-negative,

$$G(x)\le(1-x)G_A+xG_B .$$

This is the triangle inequality for the two vectors $(1-x)\mathbf g_A$ and $x\mathbf g_B$.

**Q.** "Never exceeding" includes equality. Perhaps equality is all you ever get.

**A.** At an interior composition with both endpoint gaps open, equality requires $\cos\theta=1$. The two vectors must point the same way, so the traceless parts of $H_A$ and $H_B$ must be positive multiples of each other. For any other angle the inequality is strict. If one endpoint gap is closed, its vector is zero and the gap is linear in $x$.

**Q.** That is geometry. What do the electrons do?

**A.** The variational principle gives the same bound and shows its physical content. Let $|u\rangle$ be the normalized upper state of $H(x)$. Then

$$E_+(x)=(1-x)\langle u|H_A|u\rangle+x\langle u|H_B|u\rangle .$$

No normalized state can have an expectation value above the highest eigenvalue, so

$$E_+(x)\le(1-x)E_{+,A}+xE_{+,B}.$$

The same argument for the lower state, whose expectation value cannot lie below the lowest eigenvalue, gives

$$E_-(x)\ge(1-x)E_{-,A}+xE_{-,B}.$$

Subtracting the second relation from the first recovers the bound. One state cannot in general be the best upper state of both endpoint Hamiltonians. The compromise lowers the upper level and raises the lower one, each relative to its own interpolation.

**Q.** Alloy data are usually described by one bowing parameter. Can you get that number, or merely its sign?

**A.** Define the bowing by

$$G(x)=L(x)-b(x)\,x(1-x),$$

so positive $b$ means a gap below the line. Factor $L^2-G^2=(L-G)(L+G)$ and divide the earlier identity by $x(1-x)(L+G)$. This is allowed at interior $x$ if at least one endpoint gap is open. With both open,

$$b(x)=\frac{2G_AG_B(1-\cos\theta)}{L(x)+G(x)}\ge0 .$$

As $x\to0$, both $L$ and $G$ tend to $G_A$; as $x\to1$, both tend to $G_B$. Therefore

$$b(0)=G_B(1-\cos\theta),\qquad b(1)=G_A(1-\cos\theta).$$

For $\theta=0$ the numerator vanishes and $b=0$ throughout. For any other angle the numerator is a fixed positive number while $L+G$ varies with $x$, so a single constant $b$ is an approximation even when these limits are equal. For a small angle, $1-\cos\theta\simeq\theta^2/2$ and $G\simeq L$, so to leading order $b\simeq G_AG_B\theta^2/(2L)$. The bowing is then of second order in the relative rotation.

**Q.** You now blame a rotation. Can you connect it to the Hamiltonians without drawing vectors?

**A.** Yes, through the curvature. Let a prime denote $d/dx$. Since $\mathbf g$ is linear, $\mathbf g''=0$. Differentiating $G^2=\mathbf g\cdot\mathbf g$ twice gives

$$GG'=\mathbf g\cdot\mathbf g',\qquad (G')^2+GG''=|\mathbf g'|^2 .$$

Where $G>0$, eliminate $G'$:

$$G''=\frac{G^2|\mathbf g'|^2-(\mathbf g\cdot\mathbf g')^2}{G^3}
=\frac{|\mathbf g\times\mathbf g'|^2}{G^3}.$$

With $\mathbf g'=\mathbf g_B-\mathbf g_A$, the terms containing a vector crossed with itself vanish:

$$\mathbf g\times\mathbf g'=(1-x)\mathbf g_A\times\mathbf g_B-x\,\mathbf g_B\times\mathbf g_A=\mathbf g_A\times\mathbf g_B .$$

The last equality holds because reversing a cross product changes its sign. Thus

$$G''=\frac{|\mathbf g_A\times\mathbf g_B|^2}{G^3}.$$

The Pauli matrices obey $[\sigma_i,\sigma_j]=2i\sum_k\epsilon_{ijk}\sigma_k$. The two factors of one half in $H_A$ and $H_B$ then give

$$[H_A,H_B]=\frac{i}{2}(\mathbf g_A\times\mathbf g_B)\cdot\boldsymbol\sigma .$$

Smooth curvature at an open gap therefore requires endpoint Hamiltonians that do not commute.

**Q.** So commuting endpoints cannot bow?

**A.** They cannot bow smoothly, but one case still falls below the line. If $\mathbf g_A$ and $\mathbf g_B$ are nonzero and point in opposite directions, the Hamiltonians commute and

$$G(x)=|(1-x)G_A-xG_B| .$$

This is a V that closes at $x=G_A/(G_A+G_B)$. The two levels cross without mixing. If one follows each level by its character and allows the gap to become negative after the crossing, that signed gap is linear. The departure of $G$ from the line then comes from defining the gap as a positive quantity. This distinction matters when an alloy passes through a band inversion.

**Q.** I can remove your rotation. I diagonalize $H_A$, diagonalize $H_B$, and interpolate the two diagonal matrices. Each endpoint keeps its spectrum, and there is no bowing.

**A.** You have changed the intermediate Hamiltonian. Your two diagonalizations generally use different bases, so the interpolated entries no longer refer to the same orbitals. A change of basis applied to both endpoints is harmless. To see this, multiply the Pauli forms and take the trace:

$$\mathrm{Tr}(H_AH_B)=2h_{0A}h_{0B}+\tfrac12\mathbf g_A\cdot\mathbf g_B .$$

Since $\mathrm{Tr}H=2h_0$, it follows that

$$\mathbf g_A\cdot\mathbf g_B=2\,\mathrm{Tr}(H_AH_B)-\mathrm{Tr}H_A\,\mathrm{Tr}H_B .$$

A common unitary transformation leaves these traces unchanged, and hence the angle. Separate transformations can change $\mathrm{Tr}(H_AH_B)$. The spectra of the endpoints alone do not determine the gap between them.

**Q.** Give me a case with real atoms, then.

**A.** Take one bond in the metastable alloy $(\mathrm{GaAs})_{1-x}(\mathrm{Ge}_2)_x$, with GaAs at $x=0$ and Ge at $x=1$. The basis is one hybrid orbital on the cation site and one on the anion site, assumed orthonormal. In the ordered virtual crystal, Ge replaces Ga and As equally, and

$$H(x)=\frac12\begin{pmatrix}(1-x)C&V\\V&-(1-x)C\end{pmatrix}.$$

Here $V=4.3$ eV is the covalent splitting, held equal for both endpoints, and $C=2.9$ eV is the ionic splitting of GaAs. Ge has no ionic splitting because its two sites are equivalent. These are rough typical values for an average bonding–antibonding gap. The vector is $\mathbf g=(V,0,(1-x)C)$, so

$$G_A=\sqrt{4.3^2+2.9^2}=5.187\ \text{eV},\qquad G_B=4.300\ \text{eV}.$$

The angle follows from $\cos\theta=4.3/5.187=0.829$, or $\theta=34.0^\circ$. At the midpoint,

$$G=\sqrt{4.3^2+1.45^2}=4.538\ \text{eV},$$

$$L=\frac{5.187+4.300}{2}=4.743\ \text{eV}.$$

The gap is 0.205 eV below the line, and $b=0.205/0.25=0.82$ eV. No random site energy has entered. The ionic part fades while the covalent part stays fixed, and perpendicular components add in quadrature.

**Q.** Is $b$ constant here?

**A.** No. It rises from 0.735 eV at the GaAs end to 0.887 eV at the Ge end. The numerator in the formula for $b(x)$ is fixed, while both $L$ and $G$ fall as $x$ increases.

Your separate diagonalization gives 4.743 eV at the midpoint, which is the straight-line value. The opposite error is to reverse the sign of one orbital in the Ge matrix alone. Ge keeps its gap of 4.300 eV, but the covalent terms now cancel at the midpoint and leave 1.450 eV. That large "bowing" comes from inconsistent bookkeeping.

**Q.** May I compare your 0.82 eV with the measured bowing of the absorption edge?

**A.** No. The model describes an average bond gap and omits the spread of bond energies into bands. The rough direct edges are 1.4 eV for GaAs and 0.8 eV for Ge, which lie 3.8 eV and 3.5 eV below the respective bond gaps. These differences are far larger than the bowing, so the model does not predict an edge or its composition dependence.

The real alloy also breaks the assumption of ordered sublattices. As Ge is added, Ga and As lose their preference for separate sublattices, at a Ge fraction that depends on growth and is very roughly 0.3. Suppose a fraction $q$ of the atoms on each sublattice is exchanged. The average ionic splitting becomes $(1-2q)(1-x)C$. For $q=0.1$, the virtual-crystal gap at $x=0.2$ falls by a further 0.20 eV, more than the 0.12 eV by which the ordered model lies below the line. With complete mixing the fall is 0.59 eV. At $x=0.5$ the corresponding falls are 0.08 eV and 0.24 eV. These values come from averaging the site energies before taking the gap. Averaging the gaps of separate bonds instead roughly halves them. Both estimates assume random exchange, which creates Ga–Ga and As–As bonds. Long-range order can also be lost through ordered regions of opposite orientation separated by Ge, with no such bonds; the average bond gap then hardly changes. The numbers describe random exchange, not necessarily the transition in the grown alloy. The ordered results are thus quantitative only within the model, and even modest exchange can shift the gap by an amount comparable to the bowing.

**Q.** So disorder matters after all. Does it simply add to your intrinsic bowing?

**A.** It need not. Keep the sublattices ordered, but let Ge occupy sites independently. Put the Ge level midway between the Ga and As levels, and give every bond the same $V$. The ionic splitting $\delta$ of a bond is then $C$ for Ga–As, $C/2$ for Ga–Ge or Ge–As, and zero for Ge–Ge. The probabilities are $(1-x)^2$, $2x(1-x)$ and $x^2$, so the mean splitting is

$$\langle\delta\rangle=(1-x)^2C+x(1-x)C=(1-x)C,$$

the virtual-crystal value. At $x=0.5$ the average of the isolated-bond gaps is

$$\tfrac14(5.187)+\tfrac12(4.538)+\tfrac14(4.300)=4.641\ \text{eV}.$$

This is 0.10 eV above the virtual-crystal gap and still below the line. The order is general in this bond model. The function $\sqrt{V^2+\delta^2}$ is convex, so its average is at least its value at the average $\delta$. It also lies on or below the chord from $\delta=0$ to $\delta=C$, whose average is $L$.

Here local disorder removes about half of the midpoint bowing of the average bond gap. This does not carry over to a band edge, not even in sign. The mean energy $h_0$ is $+C/4$ for a Ga–Ge bond and $-C/4$ for a Ge–As bond. It drops out of each bond's own gap, but not out of the separation between levels of different bonds. The highest bonding level (Ga–Ge) and the lowest antibonding level (Ge–As) are $4.538-C/2=3.09$ eV apart, far below the virtual-crystal value. Disorder can therefore raise the average gap while lowering the edge gap, and isolated bonds cannot show by how much in a connected crystal.

**Q.** What about strain and temperature?

**A.** For this pair they are smaller corrections to the bowing. Take a rough bond-length mismatch of 0.1%, with $V$ inversely proportional to the square of the bond length. The Ge bond gap then falls by 8.6 meV. If warming to room temperature lowers $V$ by a rough 0.1 eV at both endpoints, with $C$ fixed, the midpoint gap falls by 95 meV but $L-G$ changes by just 3 meV.

Strain can also play the part of composition. If $H$ is linear in a strain $\varepsilon$ up to $\varepsilon_1$, set $x=\varepsilon/\varepsilon_1$ and the same proof applies. If strain and its coupling coefficients both vary linearly with composition, however, their product contains $x^2$. The linearity assumption is then lost.

**Q.** Would losing linearity really spoil the bound?

**A.** It can. In arbitrary energy units, let the diagonal elements be $\pm0.5$ and the coupling $2x(1-x)$. Both endpoint gaps equal 1. At the midpoint the coupling is 0.5, and the gap is $2\sqrt{0.5^2+0.5^2}=1.414$, above the interpolated value.

**Q.** And a real crystal has more than two levels. Surely the theorem survives that.

**A.** Not for an arbitrary gap. Take three levels with

$$H_A=\mathrm{diag}(0,1,3),\qquad H_B=\mathrm{diag}(0,3,1).$$

The gap between the lowest two levels is 1 at each endpoint. The midpoint matrix is $\mathrm{diag}(0,2,2)$, with a gap of 2. The variational proof fails because the middle level is neither the highest nor the lowest.

Several wavevectors cause a similar failure. Let the two-level gap at one wavevector rise linearly from 1 to 2, while the gap at another falls from 2 to 1. The smaller gap is 1 at both endpoints but 1.5 at the midpoint. Each wavevector obeys the theorem, but the minimum over them does not. GaAs and Ge have their conduction-band minima at different wavevectors, so the fundamental gap of Ge is indirect and is not a two-level gap at one wavevector. The same mechanism still acts: if each valley moves linearly, the lower of the two lies on or above the line joining the endpoint gaps.

**Q.** I accept the algebra. Has it been compared with direct diagonalization?

**A.** Yes, for 1000 randomly drawn pairs of complex Hermitian matrices, with endpoint gaps of at least 1 unit and $x$ between 0.1 and 0.9. Every gap lay below its interpolation; the closest approach was $1.3\times10^{-3}$ unit. The numerical output lists this result with the values for the bond.

**Q.** Then what may I conclude when I see a bowed gap?

**A.** Bowing alone does not establish disorder. In a two-level virtual crystal, noncommuting endpoint Hamiltonians are enough to produce it. Nor does the theorem establish that a particular alloy bows for this reason. To separate the causes, one needs the matrix elements in a common basis and a calculation that treats the actual site occupations and bands.

## Values computed for the example and the checks

```
Random pairs tested: 1000; curvature tests: 887
Largest G - L over random pairs: -1.26e-03 (model units)
Counterexamples at x=0.5, gap / interpolation (model units):
  inner gap of three levels: 2.00 / 1.00
  smallest gap over two wavevectors: 1.50 / 1.00
  nonlinear coupling: 1.414 / 1.000
Input covalent splitting, both endpoints: 4.3 eV
Input ionic splitting, GaAs: 2.9 eV; Ge: 0 eV
Bond gap GaAs: 5.187 eV; Ge: 4.300 eV
Angle theta: 34.00 deg; cos: 0.8291
b(0): 0.735 eV
b(1): 0.887 eV
|g_A x g_B|: 12.47 eV^2
x=0.2: G=4.886 eV, L=5.009 eV, L-G=0.123 eV, b=0.770 eV
x=0.5: G=4.538 eV, L=4.743 eV, L-G=0.205 eV, b=0.821 eV
x=0.8: G=4.339 eV, L=4.477 eV, L-G=0.138 eV, b=0.865 eV
x=0.5, endpoints diagonalized separately: G=4.743 eV
x=0.5, wrong relative coupling sign: G=1.450 eV
Neglected effects:
  rough direct edges, GaAs: 1.4 eV; Ge: 0.8 eV
  bond gap minus edge, GaAs: 3.8 eV; Ge: 3.5 eV
  x=0.2, isolated-bond average: 4.944 eV; shift from G: +0.058 eV
  x=0.2, 10% sublattice exchange, shift: -0.202 eV
  x=0.2, complete sublattice mixing, shift: -0.586 eV
  x=0.5, isolated-bond average: 4.641 eV; shift from G: +0.103 eV
  x=0.5, 10% sublattice exchange, shift: -0.084 eV
  x=0.5, complete sublattice mixing, shift: -0.238 eV
  bond-length mismatch 0.1%, Ge gap shift: -8.6 meV
  covalent splitting lowered by 0.1 eV, x=0.5:
    gap shift: -94.6 meV; change of L-G: +3.3 meV
```
